**Gap shift from Bose-Einstein phonon occupation: limits and corrections**

The program examines \(E(T)=E_0-a(1+2n)\), where \(E_0\) is the static-lattice gap, \(a\) the zero-point shift, \(n=1/(e^{w/kT}-1)\) the occupation and \(w\) the phonon energy. It asserts the thermal mean square displacement from oscillator states on a grid, the high-temperature series, and the classical limit of a random disordered network with its first quantum correction. Diagonalizing a carrier-phonon Hamiltonian confirms the emission and absorption coefficients \(A\) and \(B\) for a remote level. Numerical momentum integrals confirm that \(B\) vanishes for polar coupling at the edge of a parabolic band with no momentum cutoff, and a numerically broadened edge confirms the tangent shift. For \(E_0=3.2\) eV, \(a=80\) meV and \(w=40\) meV, the output gives gaps of 3.120 eV at 0 K, 3.077 eV at 300 K and 2.983 eV at 600 K. A line through the last two meets 0 K at 3.1705 eV, 29.5 meV below \(E_0\). The estimated polar electron shift at 0 K, −74 meV, is comparable with the model's own −80 meV.

## Numerical verification

```python
# Result under test: with harmonic phonons and adiabatic quadratic coupling weak in each mode,
#     E(T) = E0 - a*(1 + 2*n),   n = 1/(exp(w/kT) - 1),
# so the gap is E0 - a at T = 0 and tends to E0 - 2*a*k*T/w when kT >> w.
# E0: static-lattice gap; a: zero-point shift; w: phonon energy; k: Boltzmann.
# Second-order linear coupling gives the shift -[A*(n+1) + B*n], A: emission, B: absorption;
# the high-temperature line then meets T = 0 at E0 - (A-B)/2.
# Energies are in meV unless a name or comment says otherwise.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal

k_mev = const.k / const.e * 1e3


def occupation(energy, temperature):
    if temperature == 0:
        return 0.0
    return 1.0 / np.expm1(energy / (k_mev * temperature))


# Rough model parameters for a transparent amorphous oxide film
static_gap = 3200.0
zero_point = 80.0
phonon = 40.0


def gap(temperature):
    return static_gap - zero_point * (1 + 2 * occupation(phonon, temperature))


# --- Thermal mean square displacement from grid eigenstates (hbar = k = 1) ---
grid = np.linspace(-14, 14, 801)
step = grid[1] - grid[0]
spring = 1.0
mean_square = {}
for mass in (1.0, 4.0):
    diagonal = 1 / (mass * step**2) + 0.5 * spring * grid**2
    off_diagonal = np.full(grid.size - 1, -0.5 / (mass * step**2))
    levels, states = eigh_tridiagonal(diagonal, off_diagonal)
    square_of_state = (grid**2) @ states**2
    omega = np.sqrt(spring / mass)
    for temp in (0.05, 0.5, 2.0):
        weights = np.exp(-(levels - levels[0]) / temp)
        value = weights @ square_of_state / weights.sum()
        bose = 1 / np.expm1(omega / temp)
        assert abs(value / ((bose + 0.5) / (mass * omega)) - 1) < 1e-3
        mean_square[mass, temp] = value
mass_ratio_cold = mean_square[4.0, 0.05] / mean_square[1.0, 0.05]
mass_ratio_hot = mean_square[4.0, 2.0] / mean_square[1.0, 2.0]
assert abs(mass_ratio_cold - 0.5) < 1e-3
assert abs(mass_ratio_hot - 1) < 0.03

# --- High-temperature series and local slope ---
x = sp.symbols("x", positive=True)
series = sp.series(1 + 2 / (sp.exp(x) - 1), x, 0, 4).removeO()
assert sp.simplify(series - (2 / x + x / 6 - x**3 / 360)) == 0
limit_slope = -2 * zero_point * k_mev / phonon
local_slope = {}
for temp in (300.0, 600.0):
    local_slope[temp] = (gap(temp + 0.1) - gap(temp - 0.1)) / 0.2
    half = phonon / (2 * k_mev * temp)
    predicted = limit_slope * (half / np.sinh(half))**2
    assert abs(local_slope[temp] / predicted - 1) < 1e-5

# --- Disordered network: mode sum against classical force constants ---
rng = np.random.default_rng(7)
size = 12
factor = rng.normal(size=(size, size))
force = factor @ factor.T + 0.5 * np.eye(size)
masses = rng.uniform(1, 4, size)
factor = rng.normal(size=(size, size))
curvature = -factor @ factor.T
dynamical = force / np.sqrt(np.outer(masses, masses))
squares, vectors = np.linalg.eigh(dynamical)
frequencies = np.sqrt(squares)
patterns = vectors / np.sqrt(masses)[:, None]
mode_curvature = np.einsum("im,ij,jm->m", patterns, curvature, patterns)
network_temp = 100.0
mode_shift = np.sum(mode_curvature / (4 * frequencies)
                    / np.tanh(frequencies / (2 * network_temp)))
classical_shift = 0.5 * network_temp * np.trace(
    curvature @ np.linalg.inv(force))
remainder = np.sum(np.diag(curvature) / masses) / (24 * network_temp)
assert abs((mode_shift - classical_shift) / remainder - 1) < 2e-3

# --- Vibronic Hamiltonian: emission and absorption coefficients ---
count = 60
remote = 250.0
coupling = 1.0
lower = np.diag(np.sqrt(np.arange(1, count)), 1)
coordinate = (lower + lower.T) / np.sqrt(2)
hamiltonian = (np.kron(np.diag([0, remote]), np.eye(count))
               + np.kron(np.eye(2), np.diag(phonon * np.arange(count)))
               + coupling * np.kron(np.array([[0, 1], [1, 0]]), coordinate))
energies, vectors = np.linalg.eigh(hamiltonian)
level_shift = np.array([
    energies[np.argmax(abs(vectors[m]))] - phonon * m for m in range(25)])
weights = np.exp(-phonon * np.arange(25) / (k_mev * 300))
thermal_shift = weights @ level_shift / weights.sum()
emission = coupling**2 / (2 * (remote + phonon))
absorption = coupling**2 / (2 * (remote - phonon))
n_room = occupation(phonon, 300)
formula_shift = -(emission * (n_room + 1) + absorption * n_room)
assert abs(thermal_shift / formula_shift - 1) < 1e-3
found_emission = -level_shift[0]
found_absorption = -level_shift[1] - 2 * found_emission
asymmetry = ((found_emission - found_absorption)
             / (found_emission + found_absorption))
assert abs(asymmetry + phonon / remote) < 2e-3
# Adiabatic level at unit displacement gives the curvature directly
adiabatic = np.linalg.eigvalsh([[0, coupling], [coupling, remote]])[0]
adiabatic_a = -2 * adiabatic / 4
found_a = (found_emission + found_absorption) / 2
assert abs(found_a * (1 - (phonon / remote)**2) / adiabatic_a - 1) < 1e-3

# --- Polar coupling of a band-edge electron (eV and nm inside) ---
mass_ratio = 0.3
eps_fast, eps_static = 4.0, 10.0
polar_phonon = 60.0
lo = polar_phonon / 1e3
screening = 1 / eps_fast - 1 / eps_static
mass_kg = mass_ratio * const.m_e
kinetic = const.hbar**2 / (2 * mass_kg) / const.e * 1e18
prefactor = (const.e / const.epsilon_0 * 1e9) * lo * screening / (4 * np.pi**2)
q0 = np.sqrt(lo / kinetic)
polar_emission = 1e3 * prefactor * quad(
    lambda q: 1 / (kinetic * q**2 + lo), 0, np.inf)[0]
inner = quad(lambda q: 1 / (kinetic * (q + q0)), 0, 2 * q0,
             weight="cauchy", wvar=q0)[0]
outer = quad(lambda q: 1 / (kinetic * q**2 - lo), 2 * q0, np.inf)[0]
polar_absorption = 1e3 * prefactor * (inner + outer)
alpha = (const.e**2 / (4 * np.pi * const.epsilon_0 * const.hbar) * screening
         * np.sqrt(mass_kg / (2 * lo * const.e)))
assert abs(polar_emission / (alpha * polar_phonon) - 1) < 1e-6
assert abs(polar_absorption) < 1e-6 * polar_emission


def polar_shift(temperature):
    number = occupation(polar_phonon, temperature)
    return -(polar_emission * (number + 1) + polar_absorption * number)


very_hot = 1e5
polar_intercept = polar_shift(very_hot) + alpha * k_mev * very_hot
assert abs(polar_intercept / (-alpha * polar_phonon / 2) - 1) < 5e-3

# --- Edge broadening by linear coupling of localized states, read with a tangent ---
linear_coupling = 60.0
tangent_distance = 500.0


def edge_width(temperature):
    return linear_coupling * np.sqrt(occupation(phonon, temperature) + 0.5)


def broadened_root(distance, width):
    # square root of the truncated parabola averaged over Gaussian gap shifts
    def integrand(z):
        return ((distance + width * z)**2 * np.exp(-z * z / 2)
                / np.sqrt(2 * np.pi))
    start = max(-distance / width, -10.0)
    return np.sqrt(quad(integrand, start, 10, epsabs=1e-9, epsrel=1e-12)[0])


tangent_shift = {}
for temp in (0.0, 600.0):
    width = edge_width(temp)
    root = broadened_root(tangent_distance, width)
    slope = (broadened_root(tangent_distance + 1, width)
             - broadened_root(tangent_distance - 1, width)) / 2
    tangent_shift[temp] = tangent_distance - root / slope
    assert abs(tangent_shift[temp] / (-width**2 / tangent_distance) - 1) < 1e-3

# --- Other neglected effects, from rough typical values ---
linear_expansion = 5e-6      # 1/K
gap_volume = -5000.0         # meV per unit relative volume change
gruneisen = 2.0
carriers_cm3 = 1e18
volume_strain = 3 * linear_expansion * 300
expansion_shift = gap_volume * volume_strain
soft = phonon * (1 - gruneisen * volume_strain)
soft_gap = static_gap - (zero_point * phonon / soft) * (
    1 + 2 * occupation(soft, 600))
softening_shift = soft_gap - gap(600)
remote_offset = zero_point * phonon / static_gap
fermi = 1e3 * kinetic * (3 * np.pi**2 * carriers_cm3 * 1e-21)**(2 / 3)

# --- Line through two usable temperatures ---
chord_slope = (gap(600) - gap(300)) / 300
chord_intercept = gap(300) - 300 * chord_slope
assert gap(0) < chord_intercept < static_gap


def wavelength(energy):
    return const.h * const.c / (energy * 1e-3 * const.e) * 1e9


print(f"static gap E0: {static_gap/1e3:.3f} eV")
print(f"zero-point parameter a: {zero_point:.1f} meV")
print(f"phonon energy w: {phonon:.1f} meV")
print(f"phonon temperature w/k: {phonon/k_mev:.1f} K")
for temp in (0, 300, 600):
    print(f"{temp} K occupation n: {occupation(phonon, temp):.4f}")
    print(f"{temp} K gap shift: {gap(temp)-static_gap:.1f} meV")
    print(f"{temp} K gap: {gap(temp)/1e3:.4f} eV")
    print(f"{temp} K edge wavelength: {wavelength(gap(temp)):.1f} nm")
print(f"limiting slope: {limit_slope:.4f} meV/K")
for temp in (300.0, 600.0):
    print(f"{temp:.0f} K local slope: {local_slope[temp]:.4f} meV/K")
    print(f"{temp:.0f} K slope / limit: {local_slope[temp]/limit_slope:.3f}")
    print(f"{temp:.0f} K classical-nuclei shift: {limit_slope*temp:.1f} meV")
print(f"300-600 K line, slope: {chord_slope:.4f} meV/K")
print(f"300-600 K line, intercept: {chord_intercept/1e3:.4f} eV")
print(f"intercept minus E0: {chord_intercept-static_gap:.1f} meV")
print(f"mean square, mass x4, cold ratio: {mass_ratio_cold:.3f}")
print(f"mean square, mass x4, hot ratio: {mass_ratio_hot:.3f}")
print(f"vibronic test, remote level: {remote:.0f} meV")
print(f"vibronic test, (A-B)/(A+B): {asymmetry:.4f}")
print(f"linear expansion: {linear_expansion:.1e} 1/K")
print(f"gap change per relative volume: {gap_volume/1e3:.1f} eV")
print(f"expansion shift 300 to 600 K: {expansion_shift:.1f} meV")
print(f"phonon shift 300 to 600 K: {gap(600)-gap(300):.1f} meV")
print(f"Grueneisen parameter: {gruneisen:.1f}")
print(f"softening shift at 600 K: {softening_shift:.1f} meV")
print(f"electron mass: {mass_ratio:.2f} m_e")
print(f"dielectric constants: {eps_fast:.1f} fast, {eps_static:.1f} static")
print(f"polar phonon energy: {polar_phonon:.1f} meV")
print(f"polar coupling alpha: {alpha:.3f}")
for temp in (0, 300, 600):
    print(f"{temp} K polar electron shift: {polar_shift(temp):.1f} meV")
print(f"formal polar line intercept: {-alpha*polar_phonon/2:.1f} meV")
print(f"remote level at E0, no direct term, intercept offset: {remote_offset:.1f} meV")
print(f"linear coupling b: {linear_coupling:.1f} meV")
print(f"tangent distance u: {tangent_distance:.0f} meV")
for temp in (0.0, 600.0):
    print(f"{temp:.0f} K edge width: {edge_width(temp):.1f} meV")
    print(f"{temp:.0f} K tangent shift: {tangent_shift[temp]:.1f} meV")
print(f"carrier density: {carriers_cm3:.0e} cm^-3")
print(f"free-electron band filling at 0 K: {fermi:.1f} meV")
print("checks complete")
```

Printed output:

```
static gap E0: 3.200 eV
zero-point parameter a: 80.0 meV
phonon energy w: 40.0 meV
phonon temperature w/k: 464.2 K
0 K occupation n: 0.0000
0 K gap shift: -80.0 meV
0 K gap: 3.1200 eV
0 K edge wavelength: 397.4 nm
300 K occupation n: 0.2704
300 K gap shift: -123.3 meV
300 K gap: 3.0767 eV
300 K edge wavelength: 403.0 nm
600 K occupation n: 0.8564
600 K gap shift: -217.0 meV
600 K gap: 2.9830 eV
600 K edge wavelength: 415.6 nm
limiting slope: -0.3447 meV/K
300 K local slope: -0.2834 meV/K
300 K slope / limit: 0.822
300 K classical-nuclei shift: -103.4 meV
600 K local slope: -0.3280 meV/K
600 K slope / limit: 0.952
600 K classical-nuclei shift: -206.8 meV
300-600 K line, slope: -0.3126 meV/K
300-600 K line, intercept: 3.1705 eV
intercept minus E0: -29.5 meV
mean square, mass x4, cold ratio: 0.500
mean square, mass x4, hot ratio: 0.985
vibronic test, remote level: 250 meV
vibronic test, (A-B)/(A+B): -0.1600
linear expansion: 5.0e-06 1/K
gap change per relative volume: -5.0 eV
expansion shift 300 to 600 K: -22.5 meV
phonon shift 300 to 600 K: -93.8 meV
Grueneisen parameter: 2.0
softening shift at 600 K: -3.8 meV
electron mass: 0.30 m_e
dielectric constants: 4.0 fast, 10.0 static
polar phonon energy: 60.0 meV
polar coupling alpha: 1.237
0 K polar electron shift: -74.2 meV
300 K polar electron shift: -82.3 meV
600 K polar electron shift: -108.1 meV
formal polar line intercept: -37.1 meV
remote level at E0, no direct term, intercept offset: 1.0 meV
linear coupling b: 60.0 meV
tangent distance u: 500 meV
0 K edge width: 42.4 meV
0 K tangent shift: -3.6 meV
600 K edge width: 69.9 meV
600 K tangent shift: -9.8 meV
carrier density: 1e+18 cm^-3
free-electron band filling at 0 K: 12.2 meV
checks complete
```
